# Etch Rates from Silicon Hemispheres and the Error of Orientation Drift: a numerical check

```python
"""Etching of a silicon hemisphere: rates from radius changes.

Result under test: a sphere of radius R0 etched at normal speed V(n) for time t
has radius r(m) = min_n (R0 - t V(n))/(n.m) along the fixed ray m.
The apparent rate V_app = (R0 - r)/t obeys
    V_app = V + t |grad V|^2/(2 R0) + higher order      (smooth points)
    0 <= V_app - V <= (r/t) B(t G/r),  B(s) = s asin(s) + sqrt(1-s^2) - 1
n: outward unit normal, m: unit ray, grad: gradient on the unit sphere,
G: largest |grad V|. Lengths in um, times in min, angles in rad.
tau = t/R0 is used with radii in units of R0.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize

# Round model inputs, rough size of silicon in hot KOH
V100, V110, V111 = 0.60, 0.90, 0.01      # um/min
R0 = 20000.0                           # um
t_etch = 120.0                         # min
tau = t_etch / R0
a = V100 - V111
b = 4 * (2 * (V110 - V111) - a)


def rate_q(q):
    """Rate as a function of q = sum of n_i^2 n_j^2 over pairs."""
    return V111 + np.sqrt(np.maximum(1 - 3 * q, 0)) * (a + b * q)


def rate(n):
    n2 = n * n
    n2 = n2 / n2.sum(axis=-1, keepdims=True)
    return rate_q((1 - (n2 * n2).sum(axis=-1)) / 2)


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


def frame(m):
    """Two unit tangents that complete m to an orthonormal triple."""
    e1 = unit(np.cross(m, [0.31, -0.82, 0.47]))
    return e1, np.cross(m, e1)


def gradient(m, step=1e-4):
    """Surface gradient by central differences on great circles."""
    return np.array([(rate(np.cos(step) * m + np.sin(step) * e)
                      - rate(np.cos(step) * m - np.sin(step) * e))
                     / (2 * step) for e in frame(m)])


def gradient_size(n):
    """Analytic size of the surface gradient, away from {111}."""
    s4 = (n**4).sum(axis=-1)
    s6 = (n**6).sum(axis=-1)
    q = (1 - s4) / 2
    root = np.sqrt(1 - 3 * q)
    slope = b * root - 1.5 * (a + b * q) / root
    return np.abs(slope) * 2 * np.sqrt(np.maximum(s6 - s4**2, 0))


def radius(m, tau_now):
    """Radius along m (units of R0) from the half-space construction."""
    e1, e2 = frame(m)

    def cut(d):
        n = m + d[0] * e1 + d[1] * e2
        return (1 - tau_now * rate(n)) * np.sqrt(1 + d[0]**2 + d[1]**2)

    size = np.concatenate([[0.0], np.geomspace(1e-4, 3.0, 90)])
    az = np.arange(36) * 2 * np.pi / 36
    d1 = np.outer(size, np.cos(az)).ravel()
    d2 = np.outer(size, np.sin(az)).ravel()
    normals = m + d1[:, None] * e1 + d2[:, None] * e2
    values = (1 - tau_now * rate(normals)) * np.sqrt(1 + d1**2 + d2**2)
    k = np.argmin(values)
    start = np.array([d1[k], d2[k]])
    simplex = start + np.array([[0, 0], [2e-3, 0], [0, 2e-3]])
    fit = minimize(cut, start, method="Nelder-Mead",
                   options=dict(xatol=1e-7, fatol=1e-15, maxiter=400,
                                initial_simplex=simplex))
    best = fit.x if fit.fun < values[k] else start
    return min(fit.fun, values[k]), best


def apparent(m, tau_now=tau):
    return (1 - radius(m, tau_now)[0]) / tau_now


def bound(r, tau_now, G):
    s = tau_now * G / r
    return r / tau_now * (s * np.arcsin(s) + np.sqrt(1 - s * s) - 1)


m100, m110, m111 = unit([0, 0, 1]), unit([1, 1, 0]), unit([1, 1, 1])
assert np.allclose([rate(m100), rate(m110), rate(m111)],
                   [V100, V110, V111], atol=1e-6)

# Largest gradient and rate: polar scan about [111] covers all orientations
f1, f2 = frame(m111)
polar = np.linspace(1e-3, 0.96, 1500)[:, None, None]
azim = np.linspace(0, 2 * np.pi, 361)[None, :, None]
scan = (np.cos(polar) * m111
        + np.sin(polar) * (np.cos(azim) * f1 + np.sin(azim) * f2))
G = gradient_size(scan).max()
V_max = rate(scan).max()
cone = np.sqrt(2) * (a + b / 3)
near = np.cos(1e-4) * m111 + np.sin(1e-4) * f1
assert abs((rate(near) - V111) / 1e-4 / cone - 1) < 1e-3

# Test 1: three-dimensional front tracking at a general smooth direction.
# Normals come from the moving mesh itself.
mg = unit([2, 3, 5])
e1, e2 = frame(mg)
grad_g = gradient(mg)
g_size = np.linalg.norm(grad_g)
assert abs(g_size / gradient_size(mg) - 1) < 1e-5
side = np.linspace(-0.06, 0.06, 25)
U, W = np.meshgrid(side, side, indexing="ij")
X = mg + U[..., None] * e1 + W[..., None] * e2
X /= np.linalg.norm(X, axis=-1, keepdims=True)


def mesh_velocity(P):
    N = np.cross(np.gradient(P, axis=0, edge_order=2),
                 np.gradient(P, axis=1, edge_order=2))
    N /= np.linalg.norm(N, axis=-1, keepdims=True)
    N *= np.sign(N @ mg)[..., None]
    return -rate(N)[..., None] * N


steps = 12
dt = tau / steps
for _ in range(steps):
    k1 = mesh_velocity(X)
    k2 = mesh_velocity(X + dt / 2 * k1)
    k3 = mesh_velocity(X + dt / 2 * k2)
    k4 = mesh_velocity(X + dt * k3)
    X = X + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
scale = 0.03
xi = (X @ e1) / (X @ mg) / scale
eta = (X @ e2) / (X @ mg) / scale
use = (np.abs(xi) < 1) & (np.abs(eta) < 1)
powers = [(i, j) for i in range(5) for j in range(5 - i)]
matrix = np.array([xi[use]**i * eta[use]**j for i, j in powers]).T
coef = np.linalg.lstsq(matrix, np.linalg.norm(X, axis=-1)[use],
                       rcond=None)[0]
r_track = coef[powers.index((0, 0))]
tilt = -np.array([coef[powers.index((1, 0))],
                  coef[powers.index((0, 1))]]) / scale / r_track
err_track = (1 - r_track) / tau - rate(mg)
lead_g = tau * g_size**2 / 2
along = (grad_g[0] * e1 + grad_g[1] * e2) / g_size
hs = 1e-3
curv = (rate(np.cos(hs) * mg + np.sin(hs) * along)
        + rate(np.cos(hs) * mg - np.sin(hs) * along)
        - 2 * rate(mg)) / hs**2
next_g = tau**2 * g_size**2 * (rate(mg) + curv) / 2
err_min = apparent(mg) - rate(mg)
assert abs(err_track / (lead_g + next_g) - 1) < 0.01
assert abs(err_track / err_min - 1) < 0.01
# the turn of the normal has its own relative correction of order tau*V''
assert np.linalg.norm(tilt - tau * grad_g) < 0.1 * tau * g_size

# Test 2: radial evolution equation in the (1-10) mirror plane, which
# contains [001], [111], [110]; monotone Lax-Friedrichs scheme, u = ln(r/R0)
count = 60000
phi111 = np.arccos(1 / np.sqrt(3))
dphi = np.pi / count
phi = phi111 + np.arange(count) * dphi
alpha = 1.05 * G
n_steps = int(np.ceil(tau * alpha / (0.9 * dphi)))
dtau = tau / n_steps
u = np.zeros(count)
for _ in range(n_steps):
    up, down = np.roll(u, -1), np.roll(u, 1)
    p = (up - down) / (2 * dphi)
    s2 = np.sin(phi - np.arctan(p))**2
    speed = rate_q(s2 * s2 / 4 + s2 * (1 - s2))
    u = u + dtau * (-speed * np.sqrt(1 + p * p) * np.exp(-u)
                    + alpha * (up - 2 * u + down) / (2 * dphi))
r_plane = np.exp(u)


def plane_direction(angle):
    return np.array([np.sin(angle) / np.sqrt(2),
                     np.sin(angle) / np.sqrt(2), np.cos(angle)])


def plane_apparent(angle):
    shift = (angle - phi111) % np.pi
    return (1 - np.interp(shift, phi - phi111, r_plane)) / tau


phi5 = phi111 - np.radians(5)
m5 = plane_direction(phi5)
for angle in (0.0, np.pi / 2, phi5, phi111 - np.radians(15)):
    assert abs(plane_apparent(angle)
               - apparent(plane_direction(angle))) < 3e-4
r111, contact = radius(m111, tau)
app111 = (1 - r111) / tau
err111 = app111 - V111
err111_pde = (1 - r_plane[0]) / tau - V111
lead111 = tau * cone**2 / 2
assert abs(err111_pde / err111 - 1) < 0.03     # finite width of the vertex
assert abs(err111 / lead111 - 1) < 0.04        # cone slope varies off [111]
lost = np.arctan(np.linalg.norm(contact))
edge_slope = (u[-30] - u[-60]) / (30 * dphi)
assert abs(np.arctan(edge_slope) / lost - 1) < 0.05

# Test 3: inversion by the support function of the evolved shape.
# Surviving normal: evolved profile between [001] and [111]. The section has
# period pi, so these rays are stored at their angle plus pi.
between = phi >= np.pi
angle_side = np.append(phi[between] - np.pi, phi111)
r_side = np.append(r_plane[between], r_plane[0])
rec5 = (1 - (r_side * np.cos(angle_side - phi5)).max()) / tau
app5 = apparent(m5)
assert abs(rec5 - rate(m5)) < 3e-4 < 0.1 * (app5 - rate(m5))

# Lost normal [111]: rays on all sides of [111] in three dimensions
heights = []
for off in (5e-4, 2e-3, 1e-2, 5e-2):
    for turn in np.arange(24) * 2 * np.pi / 24:
        ray = (np.cos(off) * m111
               + np.sin(off) * (np.cos(turn) * f1 + np.sin(turn) * f2))
        heights.append(radius(ray, tau)[0] * np.cos(off))
assert max(heights) < r111                     # the vertex lies on [111]
rec111 = (1 - max(max(heights), r111)) / tau
assert rec111 > 2 * V111

# Test 4: two-sided bound, random upper directions and rim, two times
rng = np.random.default_rng(4)
rays = [unit(v) for v in rng.normal(size=(60, 3))]
rays = [np.array([v[0], v[1], abs(v[2])]) for v in rays]
rays += [m100, m110, m111, m5, mg,
         unit([1, 0.3, 0.01]), unit([1, 0.7, 0.002])]
largest_use = 0.0
for tau_now in (tau, 10 * tau):
    for m in rays:
        r, d = radius(m, tau_now)
        error = (1 - r) / tau_now - rate(m)
        limit = bound(r, tau_now, G)
        assert -1e-7 < error < limit
        largest_use = max(largest_use, error / limit)
        t1, t2 = frame(m)
        assert (m + d[0] * t1 + d[1] * t2)[2] > -1e-5

# Test 5: rounded conical minimum, width w


def rounded_error(w):
    th = np.linspace(0, 0.1, 200001)
    v = V111 + cone * (np.sqrt(th**2 + w**2) - w)
    return (1 - ((1 - tau * v) / np.cos(th)).min()) / tau - V111


w_small, w_large = np.radians(0.5), np.radians(1.5)
err_round = rounded_error(w_small)
assert abs(err_round / ((tau * cone - w_small)**2 / (2 * tau)) - 1) < 0.01
assert abs(rounded_error(w_large)) < 1e-10

# Time for a ten per cent error on (111), checked by the construction
t10 = 0.1 * V111 * 2 * R0 / cone**2
assert abs((apparent(m111, t10 / R0) - V111) / (0.1 * V111) - 1) < 0.03

# Neglected effects, rough inputs
T, dT, Ea = 343.0, 0.5, 0.6                # K, K, eV
kB = constants.k / constants.e
temp_error = np.exp(Ea / kB * (1 / T - 1 / (T + dT))) - 1
resolution = 1.0                           # um
cell = constants.physical_constants["lattice parameter of silicon"][0]
conc, diff, layer = 7.0, 3e-5, 100.0       # mol/L, cm2/s, um
flux = 2 * 8 / cell**3 * V_max * 1e-6 / 60
depletion = (flux * layer * 1e-6
             / (diff * 1e-4 * conc * 1e3 * constants.N_A))

deg = np.degrees
print(f"initial radius R0 = {R0/1000:.1f} mm")
print(f"etch time t = {t_etch:.0f} min")
print(f"input rates (100),(110),(111) = {V100:.2f}, {V110:.2f}, "
      f"{V111:.2f} um/min")
print(f"model coefficients a, b = {a:.3f}, {b:.3f} um/min")
print(f"largest rate of the model = {V_max:.3f} um/min")
print(f"cone slope g at (111) = {cone:.3f} um/min per rad")
print(f"largest gradient G = {G:.3f} um/min per rad")
print(f"bound at leading order t G^2/(2 R0) = {tau*G**2/2:.4f} um/min")
print(f"full bound at the (111) radius = {bound(r111, tau, G):.4f} um/min")
print(f"largest error/bound over all tested rays = {largest_use:.3f}")
print("apparent rate minus true rate:")
for name, m in (("(100)", m100), ("(110)", m110)):
    print(f"  {name}: {abs(apparent(m)-rate(m)):.6f} um/min")
print("direction [2 3 5]:")
print(f"  true rate = {rate(mg):.4f} um/min")
print(f"  apparent rate = {apparent(mg):.4f} um/min")
print(f"  gradient = {g_size:.3f} um/min per rad")
print(f"  second derivative along gradient = {curv:.2f} um/min per rad^2")
print(f"  predicted turn of normal = {deg(tau*g_size):.3f} deg")
print(f"  turn found on tracked mesh = "
      f"{deg(np.arctan(np.linalg.norm(tilt))):.3f} deg")
print(f"  leading error = {lead_g:.5f} um/min")
print(f"  next term = {next_g:.6f} um/min")
print(f"  error from half-space minimum = {err_min:.5f} um/min")
print(f"  error from tracked mesh = {err_track:.5f} um/min")
print("direction [111]:")
print(f"  radius loss = {(1-r111)*R0:.2f} um")
print(f"  true loss V t = {V111*t_etch:.2f} um")
print(f"  apparent rate = {app111:.4f} um/min")
print(f"  apparent/true rate = {app111/V111:.2f}")
print(f"  cone formula for the error = {lead111:.4f} um/min")
print(f"  error from half-space minimum = {err111:.4f} um/min")
print(f"  error from evolution equation = {err111_pde:.4f} um/min")
print(f"  lost normals out to (towards [001]) = {deg(lost):.2f} deg")
print(f"  rate from support function = {rec111:.4f} um/min")
print("direction 5 deg from [111] towards [001]:")
print(f"  true rate = {rate(m5):.4f} um/min")
print(f"  apparent rate = {app5:.4f} um/min")
print(f"  rate from support function = {rec5:.4f} um/min")
print(f"time for 10 % error on (111) = {t10:.2f} min")
print(f"true (111) depth in that time = {V111*t10*1000:.0f} nm")
print(f"(111) error, cone rounded over {deg(w_small):.1f} deg = "
      f"{err_round:.4f} um/min")
print(f"(111) error, cone rounded over {deg(w_large):.1f} deg = "
      f"{abs(rounded_error(w_large)):.4f} um/min")
print(f"profile resolution {resolution:.1f} um gives "
      f"{resolution/t_etch:.4f} um/min")
print(f"rough inputs: {T:.0f} K, offset {dT:.1f} K, barrier {Ea:.1f} eV")
print(f"rate change from temperature offset = {100*temp_error:.1f} %")
print(f"rough inputs: OH {conc:.0f} mol/L, D {diff:.0e} cm2/s, "
      f"layer {layer:.0f} um")
print(f"hydroxide depletion at largest rate = {100*depletion:.1f} %")
print("checks complete")
```

Running it gives:

```
initial radius R0 = 20.0 mm
etch time t = 120 min
input rates (100),(110),(111) = 0.60, 0.90, 0.01 um/min
model coefficients a, b = 0.590, 4.760 um/min
largest rate of the model = 0.991 um/min
cone slope g at (111) = 3.078 um/min per rad
largest gradient G = 3.136 um/min per rad
bound at leading order t G^2/(2 R0) = 0.0295 um/min
full bound at the (111) radius = 0.0295 um/min
largest error/bound over all tested rays = 0.975
apparent rate minus true rate:
  (100): 0.000000 um/min
  (110): 0.000000 um/min
direction [2 3 5]:
  true rate = 0.9000 um/min
  apparent rate = 0.9049 um/min
  gradient = 1.313 um/min per rad
  second derivative along gradient = -8.97 um/min per rad^2
  predicted turn of normal = 0.451 deg
  turn found on tracked mesh = 0.430 deg
  leading error = 0.00517 um/min
  next term = -0.000250 um/min
  error from half-space minimum = 0.00493 um/min
  error from tracked mesh = 0.00493 um/min
direction [111]:
  radius loss = 4.65 um
  true loss V t = 1.20 um
  apparent rate = 0.0388 um/min
  apparent/true rate = 3.88
  cone formula for the error = 0.0284 um/min
  error from half-space minimum = 0.0288 um/min
  error from evolution equation = 0.0287 um/min
  lost normals out to (towards [001]) = 1.07 deg
  rate from support function = 0.0388 um/min
direction 5 deg from [111] towards [001]:
  true rate = 0.2823 um/min
  apparent rate = 0.3110 um/min
  rate from support function = 0.2822 um/min
time for 10 % error on (111) = 4.22 min
true (111) depth in that time = 42 nm
(111) error, cone rounded over 0.5 deg = 0.0079 um/min
(111) error, cone rounded over 1.5 deg = 0.0000 um/min
profile resolution 1.0 um gives 0.0083 um/min
rough inputs: 343 K, offset 0.5 K, barrier 0.6 eV
rate change from temperature offset = 3.0 %
rough inputs: OH 7 mol/L, D 3e-05 cm2/s, layer 100 um
hydroxide depletion at largest rate = 1.3 %
checks complete
```
